\section*{Step Length and Iteration Count in Finite-Difference Lanczos for the Lowest Curvature}

\section{Two modes, two steps}
Take two coordinates along the eigenvectors $u_1,u_2$ of the Hessian $H$, with curvatures $\lambda_1<\lambda_2$. A saddle search of the ART nouveau type obtains $Hv$ from differences of forces, so a measured product is $w_j=Hv_j+e_j$ with an error $e_j$. Start on the answer, $v_1=u_1$. Then $w_1=(\lambda_1+e_{11},\,e_{12})$, with $e_{jk}=u_k\cdot e_j$. Lanczos records $\alpha_1=v_1\cdot w_1=\lambda_1+e_{11}$, removes the part along $v_1$, and records the length of the rest, $\beta_1=|e_{12}|$. The rest points along $v_2=\pm u_2$, so $\alpha_2=\lambda_2\pm e_{22}$. The lower eigenvalue of the matrix with diagonal $\alpha_1,\alpha_2$ and off-diagonal $\beta_1$ is
\begin{equation}
\theta=\frac{\alpha_1+\alpha_2}{2}-\sqrt{\frac{(\alpha_2-\alpha_1)^2}{4}+\beta_1^2}\approx\lambda_1+e_{11}-\frac{e_{12}^2}{\lambda_2-\lambda_1},
\end{equation}
where the root was expanded for $|e|\ll\lambda_2-\lambda_1$ to second order. If each component of $e_j$ has mean zero and variance $\eta^2$, then $\theta$ scatters by $\eta$ and its mean lies $\eta^2/(\lambda_2-\lambda_1)$ below the true curvature: noise fakes a coupling between the modes, and the coupling pushes the lower level down.

\section{The settings}
The energy $E(x)$ depends smoothly on $N$ free coordinates, $g=\nabla E$ is minus the force, and $H$ has eigenvalues $\lambda_1<\lambda_2\le\dots\le\lambda_N$, with $u\equiv u_1$ and $W=\lambda_N-\lambda_1$. Curvatures are in eV/\AA$^2$. From a unit vector $v_1$, step $j$ measures $w_j$, sets $\alpha_j=v_j\cdot w_j$, projects $w_j$ off $v_1,\dots,v_j$ with the projector $Q_j$, and writes $Q_jw_j=\beta_jv_{j+1}$ with $\beta_j>0$. After $m$ steps $\theta$ is the lowest eigenvalue of the tridiagonal matrix $T$ of the $\alpha_j$ and $\beta_j$, and its eigenvector, taken as coefficients of the $v_j$, gives the direction $y$. The user chooses the step $\delta$, forward or central differences, $m$, the start vector, and whether the projection is complete.

Expand the gradient along a unit vector, $g(x+tv)=\sum_kt^kG_k(v)$, with $G_1=Hv$. Subtracting the series term by term gives
\begin{align}
[g(x+\delta v)-g(x)]/\delta&=Hv+\delta G_2+\delta^2G_3+\dots,\\
[g(x+\delta v)-g(x-\delta v)]/2\delta&=Hv+\delta^2G_3+O(\delta^4),
\end{align}
since even powers cancel in the second line. Let each force call add independent noise of mean zero and variance $\sigma^2$ to each component, uncorrelated between components. A difference of two calls has variance $2\sigma^2$; dividing by $(2\delta)^2$ gives the central noise per component
\begin{equation}
\eta=\sigma/(\sqrt2\,\delta),
\end{equation}
and dividing by $\delta^2$ gives $2\eta$ for a forward product.

The numbers below come from one model: an adatom at the bridge saddle of a hop on an fcc(100) disc of four layers, with the pair potential $D(e^{-2a(r-r_0)}-2e^{-a(r-r_0)})$ without cutoff and round parameters $D=0.4$ eV, $a=2$ \AA$^{-1}$, $r_0=2.8$ \AA, neighbour spacing 2.75 \AA. There are 188 frozen and 61 free atoms, so $N=183$. The saddle was found by minimizing among mirror-symmetric configurations and refining by Newton steps. Diagonalizing the analytic Hessian gives $\lambda_1=-0.9108$ ($-14.59$ N/m), $\lambda_2=0.9804$, $\lambda_N=27.237$, and $W=28.148$. These belong to the model and to no material.

\section{Number of steps}
With $e_j=0$ the $v_j$ span the vectors $p(H)v_1$ with polynomials $p$ of degree below $m$. For $j>i+1$, $v_i\cdot Hv_j=v_j\cdot Hv_i=0$, because $Hv_i$ lies in the span of $v_1,\dots,v_{i+1}$. So $T$ is $H$ projected on that space, $\theta_m$ is the least Rayleigh quotient in it, and $\theta_m\ge\lambda_1$. Write $v_1=\sum_kb_ku_k$ and $\tan^2\phi=\sum_{k\ge2}b_k^2/b_1^2$. For any admissible $p$,
\begin{equation}
\theta_m-\lambda_1\le\frac{\sum_{k\ge2}(\lambda_k-\lambda_1)\,b_k^2\,p(\lambda_k)^2}{\sum_kb_k^2\,p(\lambda_k)^2}\le W\tan^2\phi\;\frac{\max_{k\ge2}p(\lambda_k)^2}{p(\lambda_1)^2},
\end{equation}
where the numerator was enlarged with $\lambda_k-\lambda_1\le W$ and the denominator cut to its first term. Choose the Chebyshev polynomial $p=C_{m-1}(z)$ with $z=(\lambda_2+\lambda_N-2\lambda)/(\lambda_N-\lambda_2)$. This maps $[\lambda_2,\lambda_N]$ on $[-1,1]$, where $|C_{m-1}|\le1$, and sends $\lambda_1$ to $1+2\gamma$ with $\gamma=(\lambda_2-\lambda_1)/(\lambda_N-\lambda_2)$. The result is the Kaniel--Paige--Saad bound
\begin{equation}
0\le\theta_m-\lambda_1\le W\tan^2\phi\,/\,C_{m-1}(1+2\gamma)^2 .\label{kps}
\end{equation}
For $z>1$, $C_n(z)=\cosh(n\,\mathrm{arccosh}\,z)$, and $\cosh2b=1+2\sinh^2b$ gives $\mathrm{arccosh}(1+2\gamma)=2\,\mathrm{arcsinh}\sqrt\gamma$. The bound falls by $e^{-\kappa}$ per step at large $m$, with $\kappa=4\,\mathrm{arcsinh}\sqrt\gamma\approx4\sqrt\gamma$. Setting it equal to a tolerance $\epsilon$ and solving for $m$,
\begin{equation}
m(\epsilon)\le\left\lceil1+\frac{\mathrm{arccosh}\big(\tan\phi\sqrt{W/\epsilon}\big)}{2\,\mathrm{arcsinh}\sqrt\gamma}\right\rceil .\label{count}
\end{equation}
For $\gamma\ll1$ this upper limit grows as $\gamma^{-1/2}$, and it grows as the logarithms of $1/\epsilon$ and $\tan\phi$. The number of steps actually needed can be far smaller when only $\lambda_2$ lies close to $\lambda_1$. At $\lambda_2=\lambda_1$ the bound stops decreasing and $u$ is not defined.

In the model $\gamma=1.8911/26.2565=0.07203$ and $\kappa=1.061$. One random start had $\tan\phi=72.56$. For $\epsilon=10^{-4}$, $72.56\sqrt{28.148/10^{-4}}=3.85\times10^4$, whose arccosh is $\ln(7.70\times10^4)=11.25$, and $1+11.25/0.5305=22.2$, so $m\le23$. With products from the analytic Hessian, the tolerances $10^{-2},10^{-4},10^{-6}$ were reached at $m=14,18,21$, against bounds of $18,23,27$. The rate $\kappa$ is nearly attained when the other levels are dense. For 3999 evenly spaced levels on $[0,1]$, one level at $-\gamma$ and equal starting weights, the logarithmic slope of the error between $10^{-5}$ and $10^{-10}$ was $0.3965$, $0.7924$, $1.5574$ at $\gamma=0.01,0.04,0.16$, within 1\% of $\kappa=0.3993$, $0.7948$, $1.5601$.

\section{A noisy run is an error-free run on another matrix}
For errors $e_i$ of any origin and complete projection, define the symmetric matrix
\begin{equation}
\Delta=\sum_{i=1}^m\big[v_i(Q_ie_i)^T+(Q_ie_i)v_i^T+(v_i\cdot e_i)\,v_iv_i^T\big].\label{Delta}
\end{equation}
Apply it to $v_j$. Since $Q_iv_j=v_j$ for $i<j$ and vanishes otherwise, the first term gives $\sum_{i<j}v_i(e_i\cdot v_j)$. The other two survive for $i=j$ and add to $Q_{j-1}e_j$, because $Q_j+v_jv_j^T=Q_{j-1}$. For $k<j$ the symmetry of $H$ then gives
\begin{equation}
v_k\cdot(H+\Delta)v_j=v_j\cdot Hv_k+v_j\cdot e_k=v_j\cdot w_k=\beta_k\delta_{j,k+1},
\end{equation}
while the remainder is $Q_{j-1}(Hv_j+e_j)=\alpha_jv_j+\beta_jv_{j+1}$. Together,
\begin{equation}
(H+\Delta)v_j=\beta_{j-1}v_{j-1}+\alpha_jv_j+\beta_jv_{j+1},
\end{equation}
which is the error-free recurrence for $H+\Delta$. Hence \eqref{kps} and \eqref{count} hold with the spectrum of $H+\Delta$. Its $\gamma$ and $W$ are little changed while $\|\Delta\|_2\ll\lambda_2-\lambda_1$, but $\phi$ is now measured from the lowest eigenvector of $H+\Delta$, so even a start on $u$ needs several steps. The run converges, but to $\lambda_1(H+\Delta)$, and $\theta\ge\lambda_1$ is lost.

In an orthonormal basis that begins with the $v_i$, the three terms fill row $i$ right of the diagonal, column $i$ below it, and the diagonal. No entry is filled twice, so $\|\Delta\|_F^2=\sum_i[2\|Q_ie_i\|^2+(v_i\cdot e_i)^2]$. Weyl's inequality bounds the shift of the eigenvalue by $\|\Delta\|_2\le\|\Delta\|_F$. One 30-step run on the model's anharmonic forces, central, with Gaussian noise $\sigma=1$ meV/\AA\ and $\delta=0.1$ \AA\ ($\eta=0.00707$), had $\|\Delta\|_F=0.74$, $\|\Delta\|_2=0.165$ and a shift of $-0.012$. In this run the bound $\|\Delta\|_2$ exceeds the shift fourteenfold, a ratio that varies widely between runs, so the working estimates come from perturbation theory. With $R=\sum_{k\ge2}u_ku_k^T/(\lambda_k-\lambda_1)$, for a converged run and $\|\Delta\|_2\ll\lambda_2-\lambda_1$,
\begin{equation}
\theta=\lambda_1+u^T\Delta u-(\Delta u)^TR\,\Delta u+\dots,\qquad y=u-R\,\Delta u+\dots\label{pt}
\end{equation}
Put $s_i=u\cdot v_i$; converged means $\sum_is_i^2=1$. In \eqref{Delta} the first two terms each give $s_i(Q_iu)\cdot e_i$, so
\begin{equation}
u^T\Delta u=\sum_ic_i\cdot e_i,\qquad c_i=2s_iQ_iu+s_i^2v_i .\label{first}
\end{equation}
A warm start $v_1=u$ has $s_1=1$, $s_{i>1}=0$ and $Q_iu=0$. Then $\Delta u=Q_1e_1+(u\cdot e_1)u=e_1$: through second order the first product alone decides the error.

\section{Force noise}
Take central differences with negligible truncation. The vector $v_i$ and the projector $Q_i$ are fixed before $e_i$ is drawn, and $e_i$ has mean zero whatever came before. Each term of \eqref{Delta} therefore has mean zero, so $\langle\Delta\rangle=0$ at any noise level, and terms with different $i$ are uncorrelated. Below, $v_i$ and $s_i$ are replaced by their noise-free values, which is correct to leading order in $\eta$.

\emph{Scatter.} Because $Q_iu\perp v_i$ and $\|Q_iu\|^2=\sum_{j>i}s_j^2$, one has $\|c_i\|^2=4s_i^2\sum_{j>i}s_j^2+s_i^4$. The identity $1=(\sum s_i^2)^2=\sum s_i^4+2\sum_{i<j}s_i^2s_j^2$ turns the sum into $2(1-\sum s_i^4)+\sum s_i^4$, so
\begin{equation}
\mathrm{std}\,\theta=\eta\,\big(2-\textstyle\sum_is_i^4\big)^{1/2},\label{std}
\end{equation}
which lies between $\eta$ (warm start) and $\sqrt2\,\eta$ for any $N$.

\emph{Bias.} From \eqref{Delta}, $\Delta u=\sum_iA_ie_i$ with $A_i=v_i(Q_iu)^T+s_iQ_{i-1}$. Using $Q_{i-1}Q_iu=Q_iu$,
\begin{equation}
A_iA_i^T=\|Q_iu\|^2v_iv_i^T+s_i\big[v_i(Q_iu)^T+(Q_iu)v_i^T\big]+s_i^2Q_{i-1}.
\end{equation}
Insert $Q_{i-1}=1-\sum_{j<i}v_jv_j^T$ and exchange the sums: $\sum_is_i^2Q_{i-1}=1-\sum_jv_jv_j^T\sum_{i>j}s_i^2$, whose second part cancels the sum of the first terms. With $Q_iu=\sum_{j>i}s_jv_j$ the bracket sums to $\sum_{i\ne j}s_is_jv_iv_j^T=uu^T-\sum_is_i^2v_iv_i^T$. Thus
\begin{equation}
\langle\Delta u\,(\Delta u)^T\rangle=\eta^2\Big(1+uu^T-\sum_is_i^2v_iv_i^T\Big).
\end{equation}
Define $S_p=\mathrm{tr}R^p$ and $\tilde S_p=S_p-\sum_is_i^2\,v_i^TR^pv_i$. Use $\langle z^TBz\rangle=\mathrm{tr}(B\langle zz^T\rangle)$, $Ru=0$ and $R(H-\lambda_1)R=R$ in \eqref{pt}:
\begin{equation}
\langle\theta\rangle-\lambda_1=-\eta^2\tilde S_1,\quad\langle y^THy\rangle-\lambda_1=+\eta^2\tilde S_1,\quad\langle\sin^2\angle(y,u)\rangle=\eta^2\tilde S_2 .\label{bias}
\end{equation}
A warm start has $\tilde S_p=S_p$, and $N=2$ returns the opening result. Every mode adds at least $1/W$ to $S_1$, so $S_1\ge(N-1)/W$: at fixed $W$ this floor under $S_1$ grows with the number of free atoms, while the scatter stays within its limits. The bias passes the scatter at $\eta\tilde S_1=(2-\sum s_i^4)^{1/2}$.

For the random start, converged to $10^{-7}$ at $m=23$, the noise-free vectors give $\sum s_i^4=0.193$, $\tilde S_1=18.49$ \AA$^2$/eV and $\tilde S_2=2.84$ \AA$^4$/eV$^2$, close to $S_1=18.57$ and $S_2=2.86$. At $\eta=0.00707$, $\eta^2=5\times10^{-5}$, the scatter is $0.00707\sqrt{1.807}=0.0095$, the bias $-5\times10^{-5}\times18.49=-0.00092$ and $\langle\sin^2\rangle=1.42\times10^{-4}$. These were sampled with harmonic forces plus Gaussian noise, in 400 pairs of runs with opposite noise signs, so that the first-order term drops out of the means; the scatter uses one run of each pair and has a sampling error near 4\% of its value.
\begin{center}\begin{tabular}{lcccc}
&std $\theta$&$\langle\theta\rangle-\lambda_1$&$\langle y^THy\rangle-\lambda_1$&$\langle\sin^2\rangle$\\
random, sampled&0.0098&$-0.00089$&0.00092&$1.40\times10^{-4}$\\
random, formula&0.0095&$-0.00092$&0.00092&$1.42\times10^{-4}$\\
warm, sampled&0.0067&$-0.00093$&0.00092&$1.41\times10^{-4}$\\
warm, formula&0.0071&$-0.00093$&0.00093&$1.43\times10^{-4}$
\end{tabular}\end{center}
The crossover lies at $\eta=1.344/18.49=0.0727$, or $\delta\approx0.01$ \AA\ at this $\sigma$. At $\delta=0.01$ \AA\ ($\eta=0.0707$), 100 pairs gave a bias of $-0.096$ against $-0.092$ from \eqref{bias}, and a scatter of $0.086$ against $0.095$, with a sampling error near 7\%. In these runs the leading-order formulas still serve, with a bias of a tenth of $|\lambda_1|$. This is an observation outside the derived regime: $\|\Delta\|_2\ge\|\Delta v_1\|=\|e_1\|\approx\eta\sqrt N=0.96$ is about half of $\lambda_2-\lambda_1$. The formulas also cover only runs that converge. Noise of this size changes the overlap of $v_1$ with the lowest eigenvector by about $\eta\sqrt{S_2/N}=0.009$, comparable with $\cos\phi=0.014$, so a rare run can miss the lowest mode and widen the scatter well beyond \eqref{std}.

These results need zero-mean noise that is independent between calls. A force error that varies smoothly with the displacement, as one from an unconverged self-consistent field may, does not average out. Equations \eqref{Delta} to \eqref{first} still hold for it, but \eqref{std} and \eqref{bias} do not.

\section{Forward or central, and the step length}
A forward scheme reuses one base force, so $e_i=(n_i-n_0)/\delta$ with a shared noise vector $n_0$. Then \eqref{first} reads $[\sum_ic_i\cdot n_i-(\sum_ic_i)\cdot n_0]/\delta$, and the independent parts add in variance:
\begin{equation}
\mathrm{var}\,\theta=(\sigma/\delta)^2\Big[2-\sum_is_i^4+\Big\|\sum_ic_i\Big\|^2\Big].
\end{equation}
A warm start gives $2\sigma^2/\delta^2$. In general, collecting the coefficient of $v_j$ gives $\sum_ic_i=\sum_js_j(\Sigma_{j-1}+\Sigma_j)v_j$ with $\Sigma_j=\sum_{i\le j}s_i$. The converged $s_j$ form the lowest eigenvector of $T$. Reversing every second basis vector makes the off-diagonal elements negative, and the lowest eigenvector of such a matrix has one sign, so the $s_j$ alternate. Then $\Sigma_{j-1}+\Sigma_j=s_1+\sum_{i=2}^j(s_{i-1}+s_i)$ is $s_1$ plus a signed sum of the differences $|s_i|-|s_{i-1}|$, which is small when $|s_1|$ is small and $|s_j|$ varies slowly. The random start has $\|\sum c_i\|^2=0.011$, so at $\delta=0.1$ \AA\ the scatter is $0.01\sqrt{1.807+0.011}=0.0135$; 400 harmonic runs gave $0.0130$. The shared $n_0$ spoils the argument for $\langle\Delta\rangle=0$, so \eqref{bias} is not established for this scheme beyond a warm start, where $\Delta u=e_1$ gives it with $\eta\to2\eta$.

Truncation enters \eqref{first} through $e_i=\delta G_2(v_i)$ or $\delta^2G_3(v_i)$, with the $G_k$ from the analytic Taylor series of the pair forces. For the random start the forward shift at $\delta=0.001$ \AA\ is $7.115\times10^{-4}$, as is the part odd in $\delta$ of noise-free runs at $\pm\delta$. The central shift at $\delta=0.02$ \AA\ is $-9.99\times10^{-5}$, and the run gave $-9.98\times10^{-5}$. These are $0.71\,\delta$ and $-0.25\,\delta^2$, with $\delta$ in \AA. A warm start gives $\delta\,u\cdot G_2(u)$ or $a_3\delta^2$ with $a_3=u\cdot G_3(u)=1.032$ eV/\AA$^4$, opposite in sign to the random start: the truncation shift depends on the start vector. Here $u\cdot G_2(u)$, half the third derivative of $E$ along $u$, vanishes because the mirror sends $u$ to $-u$. The vector $G_2(u)$ does not vanish (its norm is 2.69 eV/\AA$^3$), and \eqref{pt} leaves $\delta^2(a_3-G_2^TRG_2)$ up to terms of order $\delta^3$.

For a central warm start the mean square error is bias squared plus variance. With $\eta^2=\sigma^2/2\delta^2$ and terms of order $\delta^4$ in the bias dropped,
\begin{equation}
(a_3\delta^2-\eta^2S_1)^2+\eta^2=a_3^2\delta^4-a_3\sigma^2S_1+\frac{\sigma^4S_1^2}{4\delta^4}+\frac{\sigma^2}{2\delta^2}.
\end{equation}
The cross term does not depend on $\delta$. The third term is $(\eta S_1)^2$ times the fourth; it may be dropped when $\eta S_1\ll1$, and otherwise moves the optimum to longer steps. Setting the derivative $4a_3^2\delta^3-\sigma^2/\delta^3$ to zero,
\begin{equation}
\delta^*=\big(\sigma^2/4a_3^2\big)^{1/6},
\end{equation}
so $\delta^*\propto\sigma^{1/3}$, and the error scales as $\sigma^{2/3}$ as long as $\eta^*S_1\ll1$, where the cross term is negligible too. In the model $\delta^*=(10^{-6}/4.257)^{1/6}=0.0786$ \AA, $\eta^*=0.0090$ and $\eta^*S_1=0.17$. The bias is $1.032\times0.00617-8.1\times10^{-5}\times18.57=0.0064-0.0015=0.0049$, and the rms error is $\sqrt{0.0049^2+0.0090^2}=0.0102$ ($0.16$ N/m), 1.1\% of $|\lambda_1|$. Twenty sign-reversed pairs of 11-step runs on noisy anharmonic forces gave the following; the rms has a sampling error near 16\% where noise dominates.
\begin{center}\begin{tabular}{ccccc}
$\delta$ (\AA)&mean shift&formula&rms&formula\\
0.0262&$-0.0128$&$-0.0128$&0.031&0.030\\
0.0786&0.0049&0.0049&0.009&0.010\\
0.2357&0.056&0.057&0.056&0.057
\end{tabular}\end{center}

The two schemes can be compared for the random start at first order in $\Delta$, leaving out the $\eta^2$ bias. Forward, the mean square $(0.71\delta)^2+(0.00135/\delta)^2$ is least where the terms are equal, at $\delta=\sqrt{0.00135/0.71}=0.044$ \AA\ (scaling as $\sigma^{1/2}$), with rms $\sqrt2\times0.71\times0.044=0.044$. Central, $(0.25\delta^2)^2+(0.00095/\delta)^2$ is least at $\delta^6=0.00095^2/(2\times0.25^2)$, $\delta=0.14$ \AA, with rms $0.008$. For this start vector and this $\sigma$, twice the force calls buy about a fivefold smaller error at this order; the estimate was not sampled. The ratio scales as $\sigma^{1/2}/\sigma^{2/3}=\sigma^{-1/6}$, and it does not carry over to the warm start, where the mirror removes the forward term linear in $\delta$.

\section{Reorthogonalization}
The bare three-term recurrence uses $\beta_2v_3=w_2-\alpha_2v_2-\beta_1v_1$. Multiply by $v_1$, use $v_1\cdot v_2=0$ and $\beta_1=v_2\cdot w_1=v_2\cdot Hv_1+v_2\cdot e_1$; the Hessian terms cancel by symmetry:
\begin{equation}
\beta_2\,v_1\cdot v_3=v_1\cdot e_2-v_2\cdot e_1 .
\end{equation}
Orthogonality fails at the third vector, and the construction of $\Delta$, which needs orthonormal $v_i$, no longer applies. For a random start the typical level is $\sqrt2\,\eta/\beta_2$, set by the force noise. With $\eta=0.00707$ and $\beta_2=6.37$ this is $1.6\times10^{-3}$; one run had $-3.8\times10^{-4}$. For a warm start $v_2$ points along $Q_1e_1$, so $v_2\cdot e_1=\|Q_1e_1\|$ and the level rises to about $\eta\sqrt N/\beta_2$. Continued to 120 steps, that run had lowest eigenvalues of $T$ at $-0.999$ and $-0.975$, where complete projection gave $-0.897$ and $0.976$. The three-term run shows a ghost, a second negative curvature that the saddle does not have. Both its values lie below $\lambda_1$, by $0.088$ and $0.064$, several times the scatter $0.0095$; the formulas above do not cover that drift.

\section{Choosing the values}
\begin{enumerate}
\item Project each product off all earlier vectors; it costs no force calls, and the error formulas depend on it.
\item Estimate $\sigma$ from repeated force calls and $a_3$ from warm single central products at two steps, whose components along $u$ differ by $a_3(\delta_1^2-\delta_2^2)$ up to terms of order $\delta^4$. The steps must be long enough for this difference to exceed the noise, but short enough for the higher terms to stay small. Take $\delta^*$ or somewhat more. In the model, the error near $\delta^*/3$ is three times larger and biased toward negative curvature.
\item For the curvature alone, stop near $\epsilon=\eta$, since the remaining error is then no larger than the scatter. The bias and direction formulas, and with them item 5, need a converged run: for these, continue until the remaining error is far below $\eta^2S_1$. With $\epsilon=\eta^*$, \eqref{count} gives at most 18 steps for the random start (14 sufficed with exact products; noisy runs can need more) and at most 6 when the previous direction is reused with $\tan\phi=0.1$.
\item Accept a negative curvature when $-\theta$ exceeds $\eta^2S_1$ plus the truncation shift plus a few times $\sqrt2\,\eta$. Write $S_1=(N-1)/\bar\lambda$, with $\bar\lambda$ the harmonic mean of $\lambda_k-\lambda_1$, here $182/18.57=9.8$. Where $\lambda_2-\lambda_1$ is comparable with $\|\Delta\|_2$, the expansion is no longer guaranteed and only Weyl's bound is certain.
\item When $\eta S_1$ nears one, measure $y\cdot w$ with one fresh central product along $y$. By \eqref{bias} its mean lies as far above $\lambda_1$ as $\langle\theta\rangle$ lies below, so its average with $\theta$ has no noise bias at order $\eta^2$. The direction is not improved: its rms error stays $\eta\sqrt{S_2}$, or $0.0090\sqrt{2.86}=0.015$ rad at $\delta^*$.
\end{enumerate}

Numerical values quoted here were computed with a short program.
